# Why discrete rays draw false stripes in a shadowed trench: verification in Python

```python
# Result under test: in a trench lit by a cosine-law source, replacing the source
# by N discrete rays makes the direct flux piecewise constant (false stripes).
# On a wall the ray sum equals the true flux for a rounded opening angle n*step,
# times (step/2)/sin(step/2), with n = floor(opening/step + 1/2).
# Symbols: WIDTH, DEPTH of trench (nm); x across, z downward from the mouth (nm);
# theta = in-plane angle from the vertical; step = pi/N; opening = atan(WIDTH/z).
# All fluxes are relative to the flux F0 on open horizontal ground.
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad

WIDTH, DEPTH, FIELD_FILM, N_RAYS = 200.0, 1000.0, 20.0, 36


def trench(lip_left=0.0, lip_right=0.0):
    walls = [(0.0, 0.0, 0.0, DEPTH), (WIDTH, 0.0, WIDTH, DEPTH)]
    if lip_left > 0:
        walls.append((0.0, 0.0, lip_left, 0.0))
    if lip_right > 0:
        walls.append((WIDTH, 0.0, WIDTH - lip_right, 0.0))
    return walls


def ray_flux(x, z, surface, rays, walls):
    """Sum over rays, each traced against all wall segments."""
    theta, weight = rays
    x, z = np.broadcast_arrays(np.atleast_1d(x).astype(float), z)
    x, z = x[:, None], z[:, None]
    dx, dz = np.sin(theta), -np.cos(theta)
    lit = np.ones((x.shape[0], theta.size), dtype=bool)
    for ax, az, bx, bz in walls:
        ex, ez = bx - ax, bz - az
        det = dx * ez - dz * ex
        travel = ((ax - x) * ez - (az - z) * ex) / det
        along = ((ax - x) * dz - (az - z) * dx) / det
        lit &= ~((travel > 1e-9) & (along >= 0) & (along <= 1))
    incidence = np.maximum(0, dx if surface == "wall" else -dz)
    return 0.5 * (lit @ (weight * incidence))


def even_rays(n, offset=0.5):
    return (-np.pi / 2 + (np.arange(n) + offset) * np.pi / n,
            np.full(n, np.pi / n))


def gauss_rays(n):
    node, weight = np.polynomial.legendre.leggauss(n)
    return node * np.pi / 2, weight * np.pi / 2


def wall_exact(z):
    return 0.5 * (1 - np.cos(np.arctan(WIDTH / z)))


def floor_exact(x):
    return 0.5 * (np.sin(np.arctan(x / DEPTH))
                  + np.sin(np.arctan((WIDTH - x) / DEPTH)))


def flux_3d(surface, reach, z, cut=np.pi / 2):
    """Three-dimensional integral over directions on one side of the point."""
    def density(alpha, phi):
        if surface == "wall":
            return np.sin(alpha) ** 2 * np.cos(phi) / np.pi
        return np.sin(alpha) * np.cos(alpha) / np.pi
    return dblquad(density, -np.pi / 2, np.pi / 2, 0,
                   lambda phi: min(cut, np.arctan2(reach, z * np.cos(phi))),
                   epsabs=1e-8, epsrel=1e-8)[0]


rays, open_trench = even_rays(N_RAYS), trench()
step = np.pi / N_RAYS
cell_factor = (step / 2) / np.sin(step / 2)
positive = rays[0][rays[0] > 0]

# True fluxes against the three-dimensional definition
wall_3d = flux_3d("wall", WIDTH, 800.0)
floor_3d = flux_3d("floor", 60.0, DEPTH) + flux_3d("floor", WIDTH - 60.0, DEPTH)
assert abs(wall_3d - wall_exact(800.0)) < 1e-6
assert abs(floor_3d - floor_exact(60.0)) < 1e-6

# Traced wall flux against the rounded-opening formula
z_scan = np.linspace(100, 1000, 18001)
wall_scan = ray_flux(0.0, z_scan, "wall", rays, open_trench)
n_seen = np.floor(np.arctan(WIDTH / z_scan) / step + 0.5)
rounded = 0.5 * (1 - np.cos(n_seen * step)) * cell_factor
assert np.allclose(wall_scan, rounded, atol=1e-12)

# Positions of the jumps on wall and floor
found = z_scan[:-1][np.abs(np.diff(wall_scan)) > 1e-6]
edges = np.sort(WIDTH / np.tan(positive))
edges_in = edges[(edges > 100) & (edges < 1000)]
assert len(found) == len(edges_in) and np.allclose(found, edges_in, atol=0.06)
x_scan = np.linspace(0.5, 199.5, 3981)
floor_scan = ray_flux(x_scan, DEPTH, "floor", rays, open_trench)
found_x = x_scan[:-1][np.abs(np.diff(floor_scan)) > 1e-3]
reach = DEPTH * np.tan(positive)
reach = reach[reach < WIDTH]
floor_edges = np.sort(np.concatenate([reach, WIDTH - reach]))
assert len(found_x) == len(floor_edges)
assert np.allclose(found_x, floor_edges, atol=0.06)
floor_jump = np.abs(np.diff(floor_scan)).max()
assert abs(floor_jump - step / 2 * np.cos(positive[0])) < 1e-12

# Size of the error between two neighbouring wall edges (three rays seen)
edge_up, edge_low = WIDTH / np.tan(3.5 * step), WIDTH / np.tan(2.5 * step)
ends = np.array([edge_up + 1e-6, edge_low - 1e-6])
end_error = ray_flux(0.0, ends, "wall", rays, open_trench) / wall_exact(ends) - 1
assert np.allclose(end_error, [(3 / 3.5) ** 2 - 1, (3 / 2.5) ** 2 - 1], atol=0.01)
relative = np.abs(wall_scan / wall_exact(z_scan) - 1)
worst_top, worst_deep = relative[z_scan < 150].max(), relative[z_scan > 600].max()
assert worst_deep > 3 * worst_top

# False full shadow: a fan so coarse that no ray reaches the lower wall
blind = ray_flux(0.0, 1000.0, "wall", even_rays(6), open_trench)[0]
assert blind == 0 and wall_exact(1000.0) > 0

# A finer surface mesh keeps the jump, while the true difference shrinks
for spacing in (10.0, 1.0, 0.1):
    pair = edge_low + np.array([-0.5, 0.5]) * spacing
    jump = -np.diff(ray_flux(0.0, pair, "wall", rays, open_trench))[0]
    true_change = -np.diff(wall_exact(pair))[0]
    assert abs(jump - step / 2 * np.sin(2.5 * step)) < 1e-12
assert true_change < 0.01 * jump

# Order of convergence with shadow edges, and accuracy without them
counts, z_conv = np.array([36, 72, 144, 288, 576]), np.linspace(200, 1000, 4001)
orders = []
for family in (even_rays, gauss_rays):
    errors = [np.abs(ray_flux(0.0, z_conv, "wall", family(n), open_trench)
                     - wall_exact(z_conv)).max() for n in counts]
    orders.append(-np.polyfit(np.log(counts), np.log(errors), 1)[0])
assert np.allclose(orders, 1, atol=0.12)
open_even = ray_flux(0.0, 0.0, "floor", rays, [])[0]
open_gauss = ray_flux(0.0, 0.0, "floor", gauss_rays(N_RAYS), [])[0]
assert abs(open_gauss - 1) < 1e-12 and abs(open_even - cell_factor) < 1e-12

# Same cells, but the last one is clipped at the shadow edge
low = np.arange(N_RAYS // 2) * step
high = np.minimum(low + step, np.arctan(WIDTH / z_scan)[:, None])
size = np.maximum(0, high - low)
clipped = 0.5 * (size * np.sin(low + size / 2)).sum(axis=1)
clipped_error = np.abs(clipped / wall_exact(z_scan) - 1).max()
assert clipped_error <= cell_factor - 1 + 1e-12

# Randomly shifted fan: exact mean, stripes turned into noise
noise = {}
shifts = (np.arange(2000) + 0.5) / 2000
for n in (N_RAYS, 288):
    sample = np.array([ray_flux(0.0, 800.0, "wall", even_rays(n, s),
                                open_trench)[0] for s in shifts])
    assert abs(sample.mean() / wall_exact(800.0) - 1) < 1e-3
    noise[n] = sample.std() / wall_exact(800.0)
angle = np.arctan(WIDTH / 800.0)
noise_law = np.sin(angle) * np.pi / 288 / np.sqrt(12) / (1 - np.cos(angle))
assert abs(noise[288] / noise_law - 1) < 0.03

# Rays needed for five percent at the foot of the wall
n_needed = 2 * int(np.ceil(np.pi / (0.05 * np.arctan(WIDTH / DEPTH)) / 2))
z_foot = np.linspace(900, 1000, 4001)
foot_error = np.abs(ray_flux(0.0, z_foot, "wall", even_rays(n_needed), open_trench)
                    / wall_exact(z_foot) - 1).max()
assert foot_error < 0.055


def mean_flux(x, z, surface, travel, both_lips, moments=1000):
    """Time-averaged ray flux while the corners move inward by travel."""
    total = 0.0
    for s in (np.arange(moments) + 0.5) / moments * travel:
        total = total + ray_flux(x, z, surface, rays,
                                 trench(s if both_lips else 0.0, s))
    return total / moments


# Moving corner, modelled as a flat lip that grows sideways only (a real corner
# also rises): steps become ramps, and plateaus close at a definite travel
corner_travel = FIELD_FILM * wall_exact(1e-6)
z_ramp = np.linspace(300, 990, 70)
ramp = np.clip((WIDTH - z_ramp[:, None] * np.tan(positive)) / corner_travel, 0, 1)
ramp_law = (ramp * np.sin(positive)).sum(axis=1) * step / 2
assert np.allclose(mean_flux(0.0, z_ramp, "wall", corner_travel, False),
                   ramp_law, atol=2e-4)
closing_travel = WIDTH * (1 - np.tan(2.5 * step) / np.tan(3.5 * step))
z_gap = np.arange(640.0, 900.0, 5.0)
slow = np.diff(mean_flux(0.0, z_gap, "wall", 0.85 * closing_travel, False))
fast = np.diff(mean_flux(0.0, z_gap, "wall", 1.15 * closing_travel, False))
assert np.abs(slow).min() < 1e-12 and fast.max() < -1e-8
x_film = np.linspace(1, 199, 199)
film_thin = mean_flux(x_film, DEPTH, "floor", corner_travel, True)
film_thick = mean_flux(x_film, DEPTH, "floor", 2.5 * corner_travel, True)
contrast_thin = film_thin.max() / film_thin.min()
contrast_thick = film_thick.max() / film_thick.min()
assert contrast_thick < contrast_thin

# Re-emission: diffuse exchange between strips by the crossed-string rule
zn, xn = np.linspace(0, DEPTH, 251), np.linspace(0, WIDTH, 51)
left = np.column_stack([0 * zn, zn])
base = np.column_stack([xn, 0 * xn + DEPTH])
right = np.column_stack([0 * zn + WIDTH, zn])
start = np.vstack([left[:-1], base[:-1], right[:-1]])
stop = np.vstack([left[1:], base[1:], right[1:]])
length = np.hypot(*(stop - start).T)


def distance(p, q):
    return np.hypot(p[:, None, 0] - q[None, :, 0], p[:, None, 1] - q[None, :, 1])


def view_factor(a, b):
    strings = (distance(start, a) + distance(stop, b)
               - distance(start, b) - distance(stop, a))
    return np.abs(strings) / 2 / length[:, None]


view = view_factor(start, stop)
np.fill_diagonal(view, 0)
to_mouth = view_factor(np.array([[0.0, 0.0]]), np.array([[WIDTH, 0.0]]))[:, 0]
assert np.allclose(view.sum(axis=1) + to_mouth, 1, atol=1e-9)
middle = (start + stop) / 2
assert np.allclose(to_mouth[50:250], wall_exact(middle[50:250, 1]), rtol=1e-3)
on_base = slice(250, 300)
direct_rays = np.concatenate([
    ray_flux(0.0, middle[:250, 1], "wall", rays, open_trench),
    ray_flux(middle[on_base, 0], DEPTH, "floor", rays, open_trench),
    ray_flux(0.0, middle[300:, 1], "wall", rays, open_trench)])
band_contrast, extra_wall = {}, {}
for sticking in (1.0, 0.9, 0.1):
    system = np.eye(len(length)) - (1 - sticking) * view
    full_true = np.linalg.solve(system, to_mouth)
    full_rays = np.linalg.solve(system, direct_rays)
    ratio = full_rays[on_base] / full_true[on_base]
    band_contrast[sticking] = ratio.max() / ratio.min()
    extra_wall[sticking] = full_true[200] / to_mouth[200] - 1
assert band_contrast[1.0] > band_contrast[0.9] > band_contrast[0.1]

# Other neglected effects, from rough process values
pressure_mtorr, gas_temp, cross_section = 3.0, 300.0, 4e-19
free_path = const.k * gas_temp / (pressure_mtorr * 1e-3 * const.torr * cross_section)
target_radius, throw = 150.0, 50.0
cut = np.arctan(target_radius / throw)
target_change = flux_3d("wall", WIDTH, 800.0, cut) / np.sin(cut) ** 2 / wall_3d - 1
lip_flux = 0.5 * (np.cos(np.arctan(corner_travel / 800.0))
                  - np.cos(np.arctan((WIDTH - corner_travel) / 800.0)))
lip_traced = ray_flux(0.0, 800.0, "wall", even_rays(40000),
                      trench(corner_travel, corner_travel))[0]
assert abs(lip_traced / lip_flux - 1) < 2e-3
lip_change = lip_flux / wall_exact(800.0) - 1
layer, rate, attempt, wafer_temp = 0.25, 0.5, 1e13, 350.0
band_width = floor_edges[1] - floor_edges[0]
bury_time = layer / (rate * floor_exact(WIDTH / 2))
barrier = (const.k * wafer_temp / const.e
           * np.log(attempt * bury_time * (layer / band_width) ** 2))

print(f"trench width {WIDTH:.0f} nm, depth {DEPTH:.0f} nm, open film {FIELD_FILM:.0f} nm")
print(f"rays {N_RAYS}, spacing {np.degrees(step):.2f} deg")
print(f"open-ground flux/F0: even rays {open_even:.6f}, Gauss {open_gauss:.6f}")
print("wall: depth nm | opening deg | rays seen | true F/F0 | ray F/F0 | error %")
for z in (300.0, 500.0, 640.0, 800.0, 900.0, 1000.0):
    value = ray_flux(0.0, z, "wall", rays, open_trench)[0]
    opening = np.arctan(WIDTH / z)
    print(f"  {z:5.0f} | {np.degrees(opening):5.2f} | {int(opening / step + 0.5)} | "
          f"{wall_exact(z):.5f} | {value:.5f} | {100 * (value / wall_exact(z) - 1):+.1f}")
print("wall edges below 400 nm (nm):", np.round(edges_in[edges_in > 400], 1))
print(f"error just below {edge_up:.1f} nm edge {100 * end_error[0]:+.1f} %")
print(f"error just above {edge_low:.1f} nm edge {100 * end_error[1]:+.1f} %")
print(f"worst wall error, depth 100-150 nm: {100 * worst_top:.1f} %")
print(f"worst wall error, depth 600-1000 nm: {100 * worst_deep:.1f} %")
print(f"6 rays: flux/F0 at wall foot {blind:.5f}, true {wall_exact(1000.0):.5f}")
print("floor edges (nm):", np.round(floor_edges, 2))
print("floor: x nm | true F/F0 | ray F/F0 | frozen true film nm | frozen ray film nm")
for x in (20.0, 56.0, 100.0):
    value = ray_flux(x, DEPTH, "floor", rays, open_trench)[0]
    print(f"  {x:5.0f} | {floor_exact(x):.5f} | {value:.5f} | "
          f"{FIELD_FILM * floor_exact(x):.3f} | {FIELD_FILM * value:.3f}")
print(f"floor jump/F0 {floor_jump:.5f}, in film {FIELD_FILM * floor_jump:.3f} nm")
print(f"floor max/min: true {floor_exact(x_scan).max() / floor_exact(x_scan).min():.4f}, "
      f"rays {floor_scan.max() / floor_scan.min():.4f}")
print(f"convergence order: even rays {orders[0]:.3f}, Gauss rays {orders[1]:.3f}")
print(f"worst error with clipped cells {100 * clipped_error:.4f} %")
print(f"random shift, rms noise at 800 nm: {100 * noise[N_RAYS]:.1f} %")
print(f"rays for 5 % at wall foot {n_needed}, traced worst {100 * foot_error:.2f} %")
print(f"corner travel during film at the starting rate {corner_travel:.2f} nm")
print(f"flat lip moving sideways only: ramp length of {edge_low:.1f} nm edge "
      f"{corner_travel / np.tan(2.5 * step):.1f} nm")
print(f"flat-lip travel that closes the plateau above it {closing_travel:.1f} nm")
print(f"floor film max/min, flat-lip travel {corner_travel:.0f} nm: {contrast_thin:.3f}")
print(f"floor film max/min, flat-lip travel {2.5 * corner_travel:.0f} nm: {contrast_thick:.3f}")
for sticking, value in band_contrast.items():
    print(f"sticking {sticking:.1f}: floor band contrast (ray/true max/min) {value:.3f}, "
          f"re-emitted/direct at 802 nm {100 * extra_wall[sticking]:.1f} %")
print(f"gas {pressure_mtorr:.0f} mTorr, {gas_temp:.0f} K, cross-section "
      f"{cross_section:.0e} m2: free path {100 * free_path:.2f} cm")
print(f"trench depth / free path {DEPTH * 1e-9 / free_path:.1e}")
print(f"target radius {target_radius:.0f} mm, throw {throw:.0f} mm: "
      f"on-axis wall flux/F0 at 800 nm {100 * target_change:+.1f} %")
print(f"flat lips as long as the corner travel, both sides: true wall flux at 800 nm {100 * lip_change:+.1f} %")
print(f"diffusion inputs: layer {layer} nm, rate {rate} nm/s, "
      f"attempts {attempt:.0e} 1/s, {wafer_temp:.0f} K")
print(f"floor band width {band_width:.2f} nm, layer burial time {bury_time:.2f} s")
print(f"hop barrier below which adatoms cross a band {barrier:.2f} eV")
print("no test failed")
```

It prints:

```
trench width 200 nm, depth 1000 nm, open film 20 nm
rays 36, spacing 5.00 deg
open-ground flux/F0: even rays 1.000317, Gauss 1.000000
wall: depth nm | opening deg | rays seen | true F/F0 | ray F/F0 | error %
    300 | 33.69 | 7 | 0.08397 | 0.09045 | +7.7
    500 | 21.80 | 4 | 0.03576 | 0.03016 | -15.7
    640 | 17.35 | 3 | 0.02276 | 0.01704 | -25.1
    800 | 14.04 | 3 | 0.01493 | 0.01704 | +14.2
    900 | 12.53 | 3 | 0.01191 | 0.01704 | +43.1
   1000 | 11.31 | 2 | 0.00971 | 0.00760 | -21.7
wall edges below 400 nm (nm): [482.8 634.3 902.1]
error just below 634.3 nm edge -26.4 %
error just above 902.1 nm edge +43.8 %
worst wall error, depth 100-150 nm: 8.1 %
worst wall error, depth 600-1000 nm: 43.8 %
6 rays: flux/F0 at wall foot 0.00000, true 0.00971
floor edges (nm): [ 43.66  68.35 131.65 156.34]
floor: x nm | true F/F0 | ray F/F0 | frozen true film nm | frozen ray film nm
     20 | 0.09857 | 0.08685 | 1.971 | 1.737
     56 | 0.09922 | 0.13044 | 1.984 | 2.609
    100 | 0.09950 | 0.08718 | 1.990 | 1.744
floor jump/F0 0.04359, in film 0.872 nm
floor max/min: true 1.0146, rays 1.5019
convergence order: even rays 1.002, Gauss rays 1.002
worst error with clipped cells 0.0317 %
random shift, rms noise at 800 nm: 21.2 %
rays for 5 % at wall foot 320, traced worst 4.92 %
corner travel during film at the starting rate 10.00 nm
flat lip moving sideways only: ramp length of 902.1 nm edge 45.1 nm
flat-lip travel that closes the plateau above it 59.4 nm
floor film max/min, flat-lip travel 10 nm: 1.502
floor film max/min, flat-lip travel 25 nm: 1.010
sticking 1.0: floor band contrast (ray/true max/min) 1.503, re-emitted/direct at 802 nm 0.0 %
sticking 0.9: floor band contrast (ray/true max/min) 1.486, re-emitted/direct at 802 nm 25.7 %
sticking 0.1: floor band contrast (ray/true max/min) 1.123, re-emitted/direct at 802 nm 2090.0 %
gas 3 mTorr, 300 K, cross-section 4e-19 m2: free path 2.59 cm
trench depth / free path 3.9e-05
target radius 150 mm, throw 50 mm: on-axis wall flux/F0 at 800 nm +9.5 %
flat lips as long as the corner travel, both sides: true wall flux at 800 nm -9.6 %
diffusion inputs: layer 0.25 nm, rate 0.5 nm/s, attempts 1e+13 1/s, 350 K
floor band width 24.69 nm, layer burial time 5.02 s
hop barrier below which adatoms cross a band 0.67 eV
no test failed
```
